# How Long to Record a Half-Filled Trap

## Problem

A single oxide trap near the channel of a small silicon transistor captures and emits one electron at random. The drain current jumps between two levels, and the trap's occupation $n(t)$, equal to 0 or 1, can be read from it. The mean capture time of the empty trap and the mean emission time of the filled trap are both 20 ms, so the trap is half filled.

The occupation is estimated by its time average over a record of length $T$,

$$\bar n=\frac1T\int_0^T n(t)\,dt .$$

How long must the record be for $\bar n$ to have a standard error of 0.01? The error is absolute: one standard deviation of $\bar n$, in units of occupation. Give the answer first in correlation times, then in seconds. What happens to it if a second, slower trap sits nearby?

The record is taken to be continuous and free of reading errors. The rates are constant, and the trap has reached its stationary state before the record starts. The correlation time $\tau$ is the time in which the autocovariance of $n$ falls by a factor $e$.

## A tempting solution

One reading of $n$ has mean $p=1/2$. Since $n^2=n$, its variance is

$$\langle n^2\rangle-\langle n\rangle^2=p-p^2=p(1-p)=\tfrac14 .$$

The trap forgets its state in a time $\tau$, so a record of length $T$ seems to contain $N=T/\tau$ independent readings. The variance of their mean is $p(1-p)/N$. Setting it equal to $\varepsilon^2$, with $\varepsilon=0.01$, gives

$$N=\frac{p(1-p)}{\varepsilon^2}=\frac{0.25}{0.0001}=2500,$$

and hence a record of 2500 correlation times.

## Where it fails

The count of 2500 independent readings is right. The fault is the claim that each of them costs one correlation time. Readings separated by $\tau$ still have a correlation of $e^{-1}$, and the small correlations at longer separations add up. The worth of a record has to be found by summing the covariance over all pairs of times. A record of $2500\,\tau$ in fact has a standard error of 0.0141, too large by a factor close to $\sqrt2$.

## The right solution

**Autocovariance.** Let $\tau_c$ be the mean capture time, $\tau_e$ the mean emission time, and $P(t)$ the probability that the trap is filled. An empty trap fills at rate $1/\tau_c$ and a filled one empties at rate $1/\tau_e$, so

$$\frac{dP}{dt}=\frac{1-P}{\tau_c}-\frac{P}{\tau_e}
=\frac1{\tau_c}-\frac P\tau,\qquad
\frac1\tau=\frac1{\tau_c}+\frac1{\tau_e}.$$

Setting the derivative to zero gives the stationary occupation

$$p=\frac{\tau}{\tau_c}=\frac{\tau_e}{\tau_c+\tau_e}.$$

Any departure from $p$ decays as $e^{-t/\tau}$. A trap known to be filled at time 0 is therefore filled at a later time $t$ with probability $p+(1-p)e^{-t/\tau}$. The product $n(0)n(t)$ equals 1 only if the trap is filled at both times, so

$$\langle n(0)n(t)\rangle=p\left[p+(1-p)e^{-t/\tau}\right].$$

Subtracting $p^2$ gives the autocovariance. In a stationary state it depends only on the size of the time difference:

$$C(t)=p(1-p)e^{-|t|/\tau}.$$

The $\tau$ of the rate equation is thus the correlation time defined in the problem. The two rates add, so for equal dwell times $\tau$ is half the mean dwell time.

**Variance of the average.** From the definition of $\bar n$,

$$\operatorname{var}\bar n=\frac1{T^2}\int_0^T\!\!\int_0^T C(t-t')\,dt\,dt'.$$

Pairs of times with separation $u>0$ occupy a range of length $T-u$, and each separation occurs in two orders. Therefore

$$\operatorname{var}\bar n=\frac2{T^2}\int_0^T(T-u)\,C(u)\,du .$$

Write $E=e^{-T/\tau}$. The two integrals needed are

$$\int_0^T e^{-u/\tau}du=\tau(1-E),\qquad
\int_0^T u\,e^{-u/\tau}du=\tau^2(1-E)-\tau T E,$$

the second by integration by parts. Multiplying the first by $T$ and subtracting the second, the terms in $\tau TE$ cancel and leave $\tau T-\tau^2(1-E)$. Hence

$$\operatorname{var}\bar n=2p(1-p)\frac{\tau}{T}
\left[1-\frac{\tau}{T}\left(1-e^{-T/\tau}\right)\right].$$

Two limits show what this says. For $T\ll\tau$, put $x=T/\tau$ and use $1-e^{-x}\approx x-x^2/2$. The bracket becomes $x/2$ and the variance becomes $p(1-p)$: the trap hardly moves, and the whole record is worth one reading. For $T\gg\tau$ the bracket tends to 1, and

$$\operatorname{var}\bar n\approx\frac{2p(1-p)\tau}{T}.$$

Comparison with $p(1-p)/N$ gives $N=T/(2\tau)$. One independent reading costs $2\tau$ of record, because each instant is correlated with its past as well as with its future. Each side contributes an area $\int_0^\infty e^{-u/\tau}du=\tau$.

**Required record.** Setting the long-record variance equal to $\varepsilon^2$ gives

$$\frac T\tau=\frac{2p(1-p)}{\varepsilon^2}
=\frac{2\times0.25}{0.0001}=5000 .$$

The correction for finite length is small. With $p=1/2$ and the exponential dropped, the condition is

$$\frac1{2x}\left(1-\frac1x\right)=\varepsilon^2 .$$

Multiplication by $x^2/\varepsilon^2$ gives $x^2-5000x+5000=0$. The larger root is 4999.00. The smaller root lies near $x=1$, where the dropped exponential is not small, so it is not a solution of the original condition. The answer is about 5000 correlation times.

Here

$$\tau=\frac{20\times20}{20+20}\ \text{ms}=10\ \text{ms},\qquad
T=5000\times10\ \text{ms}=50\ \text{s}.$$

In a simulation of 4000 records of this length, built from random dwell times, the standard deviation of $\bar n$ was 0.00992. The statistical uncertainty of that figure is about 1 %. Of the averages, 96.0 % lay within 0.02 of one half, close to the 95.4 % expected of a Gaussian.

**Other occupations.** The factor $p(1-p)$ is largest at $p=1/2$. For fixed $\tau$ and fixed absolute error, half filling is therefore the most demanding case. At $p=0.1$ the requirement falls to 1800 correlation times. An error of 0.01 is then 10 % of the occupation, whereas at half filling it is 2 %.

## The same result from counting cycles

The average can also be seen as a sum over capture-emission cycles. Let a cycle have an empty time $t_0$ and a filled time $t_1$. During the filled part $n-p=1-p$, and during the empty part $n-p=-p$. Apart from incomplete cycles at the ends,

$$T(\bar n-p)=\sum_{\text{cycles}}\left[(1-p)t_1-p\,t_0\right].$$

Each term has mean zero, because $(1-p)\tau_e=p\tau_c=\tau$. A long record holds about $K=T/(\tau_c+\tau_e)$ cycles. This number fluctuates by an amount of order $\sqrt K$. Since the terms have zero mean, adding or removing that many changes the sum by order $K^{1/4}$, which is small beside its spread of order $K^{1/2}$. The dwell times are independent, so to leading order

$$\operatorname{var}\bar n=\frac{(1-p)^2\operatorname{var}t_1+p^2\operatorname{var}t_0}{T(\tau_c+\tau_e)}.$$

For constant rates the dwell times are exponentially distributed, with variances $\tau_e^2$ and $\tau_c^2$. The numerator is then $\tau^2+\tau^2=2\tau^2$. Since $p(1-p)=\tau_c\tau_e/(\tau_c+\tau_e)^2=\tau/(\tau_c+\tau_e)$, the variance is again $2p(1-p)\tau/T$.

At half filling one cycle lasts $4\tau$ on average, so the 50 s record holds about 1250 cycles. The answer can equally be stated as 2500 mean dwell times. Confusing the dwell time with the correlation time would change the record by a factor of two.

The cycle formula also covers a trap whose capture is not a single random step. Suppose capture needs two successive stages, each of mean duration $\tau_c/2$. The mean empty time is still $\tau_c$, but its variance is $2(\tau_c/2)^2=\tau_c^2/2$. With both mean dwell times held at 20 ms,

$$T=\frac{0.25\,(20^2+20^2/2)\ \text{ms}^2}{0.0001\times40\ \text{ms}}=37\,500\ \text{ms}=37.5\ \text{s}.$$

More regular capture times make the average steadier. The autocovariance is then no longer the single exponential assumed in the main result. Stages that run only one way need a driving force, however. In a trap at equilibrium with the channel every step can also run backwards, and the dwell times are never more regular than exponential ones. For the same mean dwell times, hidden intermediate states then lengthen the record or leave it unchanged; they cannot shorten it.

## Readings at intervals

An instrument reads $n$ at intervals $\Delta$. Neighbouring readings have correlation $r=e^{-\Delta/\tau}$. For a long record of $T/\Delta$ readings, summing the correlations on both sides of each reading gives

$$\operatorname{var}\bar n=p(1-p)\frac{\Delta}{T}\left(1+2\sum_{k=1}^{\infty}r^k\right)
=p(1-p)\frac{\Delta}{T}\,\frac{1+r}{1-r}.$$

Since $(1+r)/(1-r)=\coth(\Delta/2\tau)$, the record must be longer than in the continuous case by the factor

$$\frac{\Delta}{2\tau}\coth\frac{\Delta}{2\tau}.$$

For $\Delta=1$ ms this is 1.00083, a negligible change. For $\Delta\gg\tau$ the hyperbolic cotangent tends to 1. The readings are then independent and 2500 of them suffice, as the tempting solution said, but they span $2500\,\Delta$, which is much longer than $5000\,\tau$. The factor is never below 1, because $y\ge\tanh y$ for $y\ge0$. Spacing the readings out saves data, not time.

## A slow neighbour

Let a second trap with relaxation time $\tau_2$ repel the electron in the first with energy $U$. Suppose both levels are adjusted so that each trap is half filled on average. With $s_i=2n_i-1=\pm1$, the interaction energy is

$$U\left(n_1-\tfrac12\right)\left(n_2-\tfrac12\right)=\frac{U s_1s_2}{4}.$$

Filling trap 1 changes $s_1$ from $-1$ to $+1$ and costs $Us_2/2$. Detailed balance fixes the ratio of its filling and emptying rates. As a model assumption, their sum is held at $1/\tau$. The filling rate is then $f/\tau$ and the emptying rate $(1-f)/\tau$, with

$$f=\frac1{1+e^{Us_2/2kT_L}}=\frac{1-b s_2}{2},\qquad
b=\tanh\frac{U}{4kT_L},$$

where $T_L$ is the temperature. The second form holds because $s_2$ takes only the values $\pm1$. Each filling raises $s_1$ by 2 and each emptying lowers it by 2, so the mean rate of change of $s_1$ in a given state is

$$\frac{f(1-s_1)-(1-f)(1+s_1)}{\tau}=\frac{2f-1-s_1}{\tau}=-\frac{s_1+bs_2}{\tau}.$$

The same argument for trap 2 gives $-(s_2+bs_1)/\tau_2$.

Define $A(t)=\langle s_1(t)s_1(0)\rangle$ and $B(t)=\langle s_2(t)s_1(0)\rangle$. They obey

$$\dot A=-\frac{A+bB}{\tau},\qquad \dot B=-\frac{B+bA}{\tau_2}.$$

At $t=0$, $A=1$. The equilibrium weights are proportional to $e^{-Us_1s_2/4kT_L}$, which gives $B(0)=\langle s_1s_2\rangle=-b$. Both functions vanish at long times. Integrating from 0 to infinity, and writing $I_A$ and $I_B$ for the areas,

$$I_A+bI_B=\tau,\qquad I_B+bI_A=-b\tau_2 .$$

Subtracting $b$ times the second equation from the first removes $I_B$:

$$I_A=\frac{\tau+b^2\tau_2}{1-b^2}.$$

Since $n_1-\tfrac12=s_1/2$, the autocovariance of $n_1$ is $A/4$. For a record much longer than every relaxation time, $\operatorname{var}\bar n_1=(2/T)(I_A/4)=I_A/(2T)$, and so

$$T=\frac{\tau+b^2\tau_2}{2\varepsilon^2(1-b^2)} .$$

For $b=0$ this returns $5000\,\tau$. For weak coupling the neighbour dominates once $b^2\tau_2>\tau$: it moves the occupation of the first trap only slightly, but holds it there for a long time. The count of 5000 survives if "correlation time" is taken to mean the area $I_A$ under the normalised autocovariance, not the fast decay time $\tau$.

To estimate $U$, place both traps at depth $d=1$ nm in the oxide, a distance $r=5$ nm apart. The silicon acts on a charge in the oxide through an image of relative strength $\beta$:

$$U=\frac{e^2}{4\pi\epsilon_0\epsilon_{\rm ox}}
\left(\frac1r+\frac{\beta}{\sqrt{r^2+4d^2}}\right).$$

Let the potential in the silicon be that of a charge at the original position, with strength $\gamma$. At the interface, continuity of the potential requires $(1+\beta)/\epsilon_{\rm ox}=\gamma$, and continuity of the normal displacement requires $1-\beta=\gamma\epsilon_{\rm Si}$. Eliminating $\gamma$ gives $\beta=(\epsilon_{\rm ox}-\epsilon_{\rm Si})/(\epsilon_{\rm ox}+\epsilon_{\rm Si})$, which is $-1/2$ for permittivities 3.9 and 11.7. If the channel electrons screened like a perfect metal, $\beta$ would be $-1$.

Take $\tau_2=1$ s and 300 K, where $kT_L=25.85$ meV.

- With perfect screening, $U=5.28$ meV and $b=0.0510$. The numerator is $10+2.6$ ms, and the long-record formula gives 63.2 s.
- With dielectric images alone, $U=39.56$ meV and $b=0.3650$. The numerator is $10+133$ ms, and the long-record formula gives 826 s. The finite length of the record lowers both figures by less than 0.5 %.

A real channel screens partially. The gate, left out here, screens too: a metal gate 5 nm from the silicon would lower the two records to about 55 s and 280 s. The assumption about the rates also matters, though less than the screening. Holding the sum of the rates fixed lengthens the mean dwell time of trap 1 to $2\tau/(1-b^2)$, which is 23 ms instead of 20 ms at $b=0.365$, and lengthens the slow relaxation time to about $\tau_2/(1-b^2)=1.15$ s. If each trap changed only the emission rate of the other, with the same equilibrium and the capture rates held at $1/2\tau$ and $1/2\tau_2$, the mean dwell time would stay at 20 ms and the 826 s would become about 720 s. If instead only the uphill steps were slowed, by the full Boltzmann factor, the dwell time would be 31 ms and the record about 1130 s. The figures are estimates that show how sensitive the record length is, not strict bounds.

## The number in a real device

The example has the rough proportions of a small n-channel silicon transistor with a 5 nm SiO2 gate oxide at 3 MV/cm, well below the roughly 10 MV/cm at which good oxide breaks down. Dwell times of real traps range over many decades, and 20 ms is an ordinary value. A neighbouring trap can lengthen the 50 s considerably: with the gate included, the assumed neighbour raises it to between about 55 s and 280 s in the two estimates. At 3 MV/cm the silicon carries about $6.5\times10^{12}$ elementary charges per cm², counting both channel electrons and ionised dopants. For channel doping up to about $5\times10^{17}$ cm$^{-3}$ most of them are electrons; at $10^{18}$ cm$^{-3}$ fewer than half are, and near $3\times10^{18}$ cm$^{-3}$ this field hardly inverts the surface, so the upper figure applies. The electrons screen strongly but lie below the interface. Treated as a Thomas–Fermi sheet 1 to 3 nm deep, they give records of roughly 75 to 135 s for doping up to $10^{18}$ cm$^{-3}$, in the lower half of the range but well above its lower end.

Changing conditions do a different kind of harm. They shift $p$ itself, and a longer record does not average a lasting shift away. If the trap level moves by $\delta E$ relative to the Fermi level, $p=1/(1+e^{E/kT_L})$ gives, at half filling,

$$|\delta p|\approx\frac{|\delta E|}{4kT_L}.$$

A gate shift of 1 mV moves the level by about 0.2 meV if only the oxide fraction $d/t_{\rm ox}=1/5$ acts, where $t_{\rm ox}$ is the oxide thickness. The bias is then 0.0019. Any movement of the silicon surface potential with the gate adds to this. If the level followed the whole gate shift, the bias would be 0.0097, nearly as large as the target error.

Temperature acts through the difference $\Delta H$ between the activation energies of capture and emission. A change $\delta T_L$ alters $\ln[p/(1-p)]$ by $\Delta H\,\delta T_L/kT_L^2$ in size, and $p$ by a quarter of that. For an assumed $\Delta H=0.2$ eV, a change of 1 K shifts $p$ by 0.0064.

Reading errors can also bias the average. Let the current step be 6 times the rms Gaussian noise, with the threshold displaced from the midpoint towards the filled level by 10 % of the step. The threshold is then 3.6 noise units from the empty level and 2.4 from the filled one. Filled readings are missed more often than empty ones are miscounted, and the average shifts by $-0.0040$. With the threshold at the midpoint, the two errors cancel at half filling.

Exchange of electrons with the gate is negligible here. For a 3.1 eV barrier tilted by the field and a tunnelling mass of 0.4 electron masses, the semiclassical tunnelling factor to the gate is $1.5\times10^{-12}$ of that to the channel. Even if the whole assumed thermal barrier of 0.4 eV vanished for emission to the gate, the added rate would be $8\times10^{-6}$ of the channel rate. These ratios depend strongly on the assumed mass: with 0.3 electron masses the added rate would be $3\times10^{-4}$ of the channel rate, which is still small.

The same thermal barrier makes $\tau$ depend strongly on temperature. With $\tau\propto e^{0.4\,\text{eV}/kT_L}$ and the gate bias readjusted to restore half filling, $\tau$ at 85 °C is 0.81 ms and the record shrinks to 4.1 s. These values depend on the barrier that remains after the readjustment: 0.5 eV would give 0.43 ms and 2.2 s. In the 0.4 eV case a reading interval of 1 ms would exceed the correlation time. The factor $(\Delta/2\tau)\coth(\Delta/2\tau)$ would be 1.12, so the record would have to be about 12 % longer, or the interval shorter. For continuous reading the requirement remains 5000 correlation times; what changes is their length in seconds.

## Values computed for the example and the checks

```
Target absolute standard error: 0.01 (occupation)
Long-record requirement: 5000 correlation times
Finite-record requirement: 4999.00 correlation times
Independent readings needed: 2500 (count)
Error after half the long record: 0.01414 (occupation)
Requirement at p=0.1: 1800 correlation times
Simulated records: 4000 (count)
Simulated standard error: 0.00992 (occupation)
Simulated share within 0.02 of half: 96.0 %
Mean capture time: 20.0 ms
Mean emission time: 20.0 ms
Correlation time: 10.0 ms
Required record: 50.0 s
Mean number of capture-emission cycles: 1250 (count)
Temperature: 300 K; thermal energy: 25.85 meV
Oxide thickness: 5.0 nm; trap depth: 1.0 nm
Oxide field: 3.0 MV/cm
Sampling interval: 1.0 ms
Record factor from sampling: 1.00083 (ratio)
Record with two-stage capture: 37.5 s
Neighbour spacing: 5.0 nm
Neighbour relaxation time: 1.0 s
Relative permittivity, oxide: 3.9; silicon: 11.7
Repulsion, perfect channel screening: 5.28 meV
Coupling b, perfect screening: 0.0510 (ratio)
Record, perfect screening: 63.2 s
Repulsion, dielectric images only: 39.56 meV
Coupling b, dielectric images only: 0.3650 (ratio)
Record, dielectric images only: 826 s
Gate drift: 1.0 mV; oxide lever arm: 0.20
Gate-drift bias, oxide lever arm: 0.00193 (occupation)
Gate-drift bias, full level shift: 0.00967 (occupation)
Temperature change: 1.0 K; enthalpy gap: 0.2 eV
Bias from temperature change: 0.00643 (occupation)
Step over noise rms: 6.0 (ratio)
Threshold offset over step: 0.10 (ratio)
Bias from threshold offset: -0.00402 (occupation)
Tunnel barrier: 3.1 eV; mass: 0.4 electron masses
Gate/channel tunnelling ratio: 1.54e-12 (ratio)
Thermal barrier: 0.4 eV
Gate rate with barrier removed: 8.09e-06 (ratio)
Bias from that gate rate: 2.02e-06 (occupation)
Warm operating temperature: 358.15 K
Correlation time when warm: 0.811 ms
Required record when warm: 4.05 s
```
